# Adiabatic heating of copper in oxide: the one-nanosecond test: test program

```python
"""Adiabatic or not?  Pulsed copper embedded in silicon dioxide.

Result under test: with diffusion length ell = sqrt(D t) in the oxide and
    x = C_ox * ell * P / (C_m * A)
the metal's temperature rise divided by its adiabatic rise is
    F(x) = (exp(x^2) erfc(x) - 1 + 2 x / sqrt(pi)) / x^2
for locally flat oxide in perfect contact, uniform metal temperature,
constant power and constant material properties.
C_ox, C_m: heat capacities per volume; P: perimeter touching oxide;
A: metal cross-section; D = k_ox / C_ox; t: time since the power came on.
The independent road is a finite-volume solution of the heat equation.
All quantities are in SI units inside the program.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import erfc, erfcx

nm, ns = 1e-9, 1e-9

# Rough typical material values near room temperature
k_ox, density_ox, c_ox = 1.4, 2200.0, 730.0
C_ox = density_ox * c_ox
C_m = 3.45e6                       # copper
rho_line, rho_bulk = 6.0e-8, 1.8e-8
rho_slope = 6.8e-11                # resistivity change per kelvin
R_contact = 1.0e-8                 # metal-oxide interface resistance
k_low, C_low = 0.4, 1.2e6          # porous low-k dielectric
k_warm, C_warm = 1.5, 2200.0 * 890.0   # oxide near 400 K
T_room = 300.0

# Example
pulse = 1.0 * ns
width, height, thick = 20 * nm, 40 * nm, 1000 * nm
current_density = 1.0e12

lorenz = np.pi**2 / 3 * (const.k / const.e)**2
k_line = lorenz * T_room / rho_line
k_bulk = lorenz * T_room / rho_bulk


def diffusion_length(k, C, t):
    return np.sqrt(k / C * t)


def rise_ratio(x):
    return (erfcx(x) - 1 + 2 * x / np.sqrt(np.pi)) / x**2


def axis_edges(half, outside, first, growth):
    """Cell edges, finest on both sides of the metal surface at 'half'."""
    def stretched(length):
        n = int(np.ceil(np.log(1 + (growth - 1) * length / first)
                        / np.log(growth)))
        s = np.cumsum(growth**np.arange(n))
        return length * s / s[-1]
    return np.concatenate([half - stretched(half)[::-1], [half],
                           half + stretched(outside)])


def simulate(half_w, half_h, k_metal, t_end, k_d=k_ox, C_d=C_ox,
             R=0.0, half_gap=None, fine=1, steps=150):
    """Heat equation for one quarter of the cross-section.

    half_h=None means a wide film (one dimension).  half_gap puts a
    mirror plane in the dielectric, as between lines pulsed together.
    Returns times, mean metal rise / adiabatic rise, and the largest
    rise at the far x boundary relative to the metal.
    """
    ell_d = diffusion_length(k_d, C_d, t_end)
    first, growth = 0.015 * ell_d / fine, 1 + 0.1 / fine
    out_x = 8 * ell_d if half_gap is None else half_gap
    ex = axis_edges(half_w, out_x, first, growth)
    dx, in_x = np.diff(ex), (ex[1:] + ex[:-1]) / 2 < half_w
    if half_h is None:
        dy, in_y = np.array([1.0]), np.array([True])
    else:
        ey = axis_edges(half_h, 8 * ell_d, first, growth)
        dy, in_y = np.diff(ey), (ey[1:] + ey[:-1]) / 2 < half_h
    metal = in_x[:, None] & in_y[None, :]
    k = np.where(metal, k_metal, k_d)
    area = dx[:, None] * dy[None, :]
    capacity = (np.where(metal, C_m, C_d) * area).ravel()
    source = (metal * area).ravel()          # unit power density
    hx, hy = dx[:, None] / (2 * k), dy[None, :] / (2 * k)
    gx = dy[None, :] / (hx[:-1] + hx[1:] + R * (metal[:-1] != metal[1:]))
    gy = dx[:, None] / (hy[:, :-1] + hy[:, 1:]
                        + R * (metal[:, :-1] != metal[:, 1:]))
    cell = np.arange(metal.size).reshape(metal.shape)
    a = np.concatenate([cell[:-1].ravel(), cell[:, :-1].ravel()])
    b = np.concatenate([cell[1:].ravel(), cell[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    K = coo_matrix((np.concatenate([g, g, -g, -g]),
                    (np.concatenate([a, b, a, b]),
                     np.concatenate([a, b, b, a]))),
                   shape=(metal.size, metal.size)).tocsc()
    # Two-stage, second-order, strongly damped implicit time stepping
    gam, dt = 1 - 1 / np.sqrt(2), t_end / steps
    lu = splu((diags(capacity) + gam * dt * K).tocsc(),
              permc_spec="MMD_AT_PLUS_A")
    u = np.zeros(metal.size)
    times = dt * np.arange(1, steps + 1)
    ratio = np.empty(steps)
    for i, t in enumerate(times):
        s1 = lu.solve(source - K @ u)
        s2 = lu.solve(source - K @ (u + (1 - gam) * dt * s1))
        u = u + dt * ((1 - gam) * s1 + gam * s2)
        mean_rise = source @ u / source.sum()
        ratio[i] = mean_rise / (t / C_m)
    far = u.reshape(metal.shape)[-1].max() / mean_rise
    return times, ratio, far


# --- Diffusion length and its meaning ---
ell = diffusion_length(k_ox, C_ox, pulse)
assert abs(ell - 30 * nm) < 2 * nm
z, t, D = sp.symbols("z t D", positive=True)
profile = sp.erfc(z / (2 * sp.sqrt(D * t)))
assert sp.simplify(sp.diff(profile, t) - D * sp.diff(profile, z, 2)) == 0
stored = quad(lambda s: erfc(s / 2), 0, np.inf)[0]   # in units of ell
assert abs(stored - 2 / np.sqrt(np.pi)) < 1e-7

# --- Heat-capacity ratios ---
shell = C_ox * ell / C_m
x_line = shell * 2 * (1 / width + 1 / height)
x_film = shell * 2 / thick
x_square = shell * 4 / thick

# --- Closed formula against the heat equation: thin slab ---
x_slab = shell * 2 / width
_, slab, far_slab = simulate(width / 2, None, k_line, pulse)
assert far_slab < 1e-3
assert abs(slab[-1] - rise_ratio(x_slab)) < 3e-3

# --- Micrometre film, with its real temperature profile ---
_, film, _ = simulate(thick / 2, None, k_bulk, pulse)
loss_film = 1 - film[-1]
loss_film_formula = 1 - rise_ratio(x_film)
loss_film_linear = 4 * x_film / (3 * np.sqrt(np.pi))
assert abs(loss_film_linear / loss_film_formula - 1) < 0.05
# Finite copper conductivity lowers the loss by a few per cent of itself
assert 0.90 < loss_film / loss_film_formula < 1.01
_, film_R, _ = simulate(thick / 2, None, k_bulk, pulse, R=R_contact)
assert film_R[-1] > film[-1]

# --- Time at which a tenth of the heat has been lost ---
x_tenth = brentq(lambda x: rise_ratio(x) - 0.9, 1e-3, 1.0)
t_film = pulse * (x_tenth / x_film)**2
t_line = pulse * (x_tenth / x_line)**2
_, late, _ = simulate(thick / 2, None, k_bulk, t_film)
assert abs(late[-1] - 0.9) < 5e-3

# --- Two-dimensional lines ---
half = (width / 2, height / 2, k_line, pulse)
_, line, far_line = simulate(*half)
_, line_fine, _ = simulate(*half, fine=2, steps=200)
assert far_line < 1e-3
assert abs(line[-1] - line_fine[-1]) < 5e-3
assert line[-1] < rise_ratio(x_line)      # corners take extra heat
_, square, _ = simulate(thick / 2, thick / 2, k_bulk, pulse)
assert 1 - square[-1] < 0.05

# --- Neglected effects for the narrow line ---
times_R, line_R, _ = simulate(*half, R=R_contact)
_, line_low, _ = simulate(*half, k_d=k_low, C_d=C_low)
_, line_warm, _ = simulate(*half, k_d=k_warm, C_d=C_warm)
_, line_array, _ = simulate(*half, half_gap=width / 2)
_, line_all, _ = simulate(*half, k_d=k_low, C_d=C_low, R=R_contact,
                          half_gap=width / 2)
for case in (line_R, line_low, line_warm, line_array, line_all):
    assert case[-1] < 0.9                 # adiabatic heating still fails
t_line_R = np.interp(-0.9, -line_R, times_R)

# --- Temperature rises at equal current density ---
ad_line = rho_line * current_density**2 * pulse / C_m
ad_film = rho_bulk * current_density**2 * pulse / C_m
rise_line, rise_film = ad_line * line[-1], ad_film * film[-1]


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Oxide thermal conductivity", k_ox, "W/(m K)")
show("Oxide density", density_ox, "kg/m^3", ".0f")
show("Oxide specific heat", c_ox, "J/(kg K)", ".0f")
show("Oxide heat capacity per volume", C_ox / 1e6, "MJ/(m^3 K)", ".3f")
show("Copper heat capacity per volume", C_m / 1e6, "MJ/(m^3 K)", ".2f")
show("Oxide diffusivity", k_ox / C_ox, "m^2/s", ".3e")
show("Pulse length", pulse / ns, "ns")
show("Diffusion length sqrt(Dt)", ell / nm, "nm", ".1f")
show("Alternative convention 2 sqrt(Dt)", 2 * ell / nm, "nm", ".1f")
show("Step-heated oxide: rise left at depth ell", erfc(0.5), "", ".3f")
show("Step-heated oxide: stored heat/(C_ox ell T0)", stored, "", ".3f")
show("Line width", width / nm, "nm")
show("Line height", height / nm, "nm")
show("Film thickness and square side", thick / nm, "nm", ".0f")
show("x, 20 nm line", x_line, "", ".3f")
show("x, 1 um film", x_film, "", ".4f")
show("x, 1 um square line", x_square, "", ".4f")
show("Rise/adiabatic, 20 nm slab, formula", rise_ratio(x_slab), "", ".4f")
show("Rise/adiabatic, 20 nm slab, heat equation", slab[-1], "", ".4f")
show("Rise/adiabatic, line, flat formula", rise_ratio(x_line), "", ".3f")
show("Rise/adiabatic, line, 2D", line[-1], "", ".3f")
show("Same, finer grid", line_fine[-1], "", ".3f")
show("Heat lost, film, 0.75x rule", 100 * loss_film_linear, "%", ".2f")
show("Heat lost, film, formula", 100 * loss_film_formula, "%", ".2f")
show("Heat lost, film, heat equation", 100 * loss_film, "%", ".2f")
show("Heat lost, film, with interface", 100 * (1 - film_R[-1]), "%", ".2f")
show("Heat lost, 1 um square, 2D", 100 * (1 - square[-1]), "%", ".2f")
show("x at 10 % loss", x_tenth, "", ".4f")
show("Time to 10 % loss, film, constant resistivity", t_film / ns, "ns", ".1f")
show("Rise/adiabatic at that time, heat equation", late[-1], "", ".4f")
show("Time to 10 % loss, line, perfect contact", t_line / 1e-12, "ps", ".1f")
show("Time to 10 % loss, line, with interface", t_line_R / 1e-12, "ps", ".0f")
show("Current density", current_density / 1e10, "MA/cm^2", ".0f")
show("Resistivity, line", rho_line * 1e8, "uOhm cm", ".1f")
show("Resistivity, film", rho_bulk * 1e8, "uOhm cm", ".1f")
show("Adiabatic rise, line", ad_line, "K", ".2f")
show("Actual rise, line, 2D", rise_line, "K", ".2f")
show("Adiabatic rise, film", ad_film, "K", ".2f")
show("Actual rise, film", rise_film, "K", ".2f")
show("Interface resistance", R_contact, "m^2 K/W", ".1e")
show("Oxide thickness of equal resistance", k_ox * R_contact / nm, "nm", ".1f")
show("Line ratio with interface", line_R[-1], "", ".3f")
show("Low-k thermal conductivity", k_low, "W/(m K)")
show("Low-k heat capacity per volume", C_low / 1e6, "MJ/(m^3 K)", ".2f")
show("Line ratio in low-k", line_low[-1], "", ".3f")
show("Diffusion length, oxide near 400 K",
     diffusion_length(k_warm, C_warm, pulse) / nm, "nm", ".1f")
show("Line ratio, oxide near 400 K", line_warm[-1], "", ".3f")
show("Line ratio, neighbours 20 nm away pulsed too", line_array[-1], "", ".3f")
show("Line ratio, low-k + interface + neighbours", line_all[-1], "", ".3f")
show("Resistivity increase at pulse end, line",
     100 * rho_slope * rise_line / rho_line, "%", ".2f")
show("Resistivity increase at pulse end, film",
     100 * rho_slope * rise_film / rho_bulk, "%", ".2f")
show("Thermal conductivity, line metal", k_line, "W/(m K)", ".0f")
show("Thermal conductivity, film metal", k_bulk, "W/(m K)", ".0f")
show("Diffusion length along line metal",
     diffusion_length(k_line, C_m, pulse) / nm, "nm", ".0f")
show("Diffusion length in film metal",
     diffusion_length(k_bulk, C_m, pulse) / nm, "nm", ".0f")
show("Step-heated oxide: rise left at 100 nm",
     100 * erfc(100 * nm / (2 * ell)), "%", ".1f")
print("checks complete")
```

Output:

```
Oxide thermal conductivity: 1.4 W/(m K)
Oxide density: 2200 kg/m^3
Oxide specific heat: 730 J/(kg K)
Oxide heat capacity per volume: 1.606 MJ/(m^3 K)
Copper heat capacity per volume: 3.45 MJ/(m^3 K)
Oxide diffusivity: 8.717e-07 m^2/s
Pulse length: 1 ns
Diffusion length sqrt(Dt): 29.5 nm
Alternative convention 2 sqrt(Dt): 59.1 nm
Step-heated oxide: rise left at depth ell: 0.480
Step-heated oxide: stored heat/(C_ox ell T0): 1.128
Line width: 20 nm
Line height: 40 nm
Film thickness and square side: 1000 nm
x, 20 nm line: 2.062
x, 1 um film: 0.0275
x, 1 um square line: 0.0550
Rise/adiabatic, 20 nm slab, formula: 0.4734
Rise/adiabatic, 20 nm slab, heat equation: 0.4740
Rise/adiabatic, line, flat formula: 0.371
Rise/adiabatic, line, 2D: 0.284
Same, finer grid: 0.284
Heat lost, film, 0.75x rule: 2.07 %
Heat lost, film, formula: 2.03 %
Heat lost, film, heat equation: 1.99 %
Heat lost, film, with interface: 1.21 %
Heat lost, 1 um square, 2D: 3.94 %
x at 10 % loss: 0.1459
Time to 10 % loss, film, constant resistivity: 28.2 ns
Rise/adiabatic at that time, heat equation: 0.9005
Time to 10 % loss, line, perfect contact: 5.0 ps
Time to 10 % loss, line, with interface: 65 ps
Current density: 100 MA/cm^2
Resistivity, line: 6.0 uOhm cm
Resistivity, film: 1.8 uOhm cm
Adiabatic rise, line: 17.39 K
Actual rise, line, 2D: 4.94 K
Adiabatic rise, film: 5.22 K
Actual rise, film: 5.11 K
Interface resistance: 1.0e-08 m^2 K/W
Oxide thickness of equal resistance: 14.0 nm
Line ratio with interface: 0.432
Low-k thermal conductivity: 0.4 W/(m K)
Low-k heat capacity per volume: 1.20 MJ/(m^3 K)
Line ratio in low-k: 0.507
Diffusion length, oxide near 400 K: 27.7 nm
Line ratio, oxide near 400 K: 0.260
Line ratio, neighbours 20 nm away pulsed too: 0.409
Line ratio, low-k + interface + neighbours: 0.635
Resistivity increase at pulse end, line: 0.56 %
Resistivity increase at pulse end, film: 1.93 %
Thermal conductivity, line metal: 122 W/(m K)
Thermal conductivity, film metal: 407 W/(m K)
Diffusion length along line metal: 188 nm
Diffusion length in film metal: 344 nm
Step-heated oxide: rise left at 100 nm: 1.7 %
checks complete
```
